# Electro-optic energy and the validity of third-derivative modulated reflectance

## Problem

In a modulated-reflectance measurement, a semiconductor layer is probed near its direct gap \(E_g\) while the electric field in it is switched. The electron and hole have reduced mass \(\mu=0.055\,m_0\). The field is switched between zero and \(F=100\) kV/cm, and the transition has a Lorentzian half-width \(\Gamma=10\) meV.

1. Find the electro-optic energy \(\theta\), defined by \(\theta^3=e^2F^2\hbar^2/(2\mu)\).
2. Third-derivative analysis assumes that the field-induced change of the dielectric function is proportional to the third energy derivative of its zero-field form. Decide whether it may be used here.

Take parabolic, isotropic bands, a constant optical matrix element, a uniform field and no Coulomb attraction between electron and hole. Here \(\theta\) is an energy; it is often written \(\hbar\theta\).

## Hints

**Hint 1.** Put \(c=\hbar^2/(2\mu)\) in meV nm² and the force \(f=eF\) in meV/nm. Which energy can be built from them?

**Hint 2.** The field changes the relative wavevector linearly in time. How much phase does this add to a pair that lives for a time \(s\)?

**Hint 3.** Broadening limits the time over which that phase can build up. Third-derivative analysis keeps the phase to first order, so compare the first neglected term with the one kept.

**Hint 4.** A large error bound does not prove a large error. To show failure, find a ceiling on the true signal and compare the third-derivative prediction with it.

## Solution

### The electro-optic energy

Along the field, the relative motion obeys

\[
-c\,\phi''(x)+f x\,\phi(x)=\varepsilon\,\phi(x).
\]

Over a length \(\ell\), the kinetic term is of size \(c/\ell^2\) and the potential term of size \(f\ell\). Setting them equal gives \(\ell=(c/f)^{1/3}\), and the corresponding energy is

\[
\theta=f\ell=(cf^2)^{1/3},
\]

which is the definition in the problem. For the given mass, \(c=692.7\) meV nm². The field is \(10^7\) V/m, or 10 mV/nm, so \(f=10.00\) meV/nm. Hence

\[
\theta^3=692.7\times 10.00^2\ \text{meV}^3\approx 6.927\times10^4\ \text{meV}^3,
\qquad \theta=41.07\ \text{meV}.
\]

The electro-optic energy is about 41 meV, and the length is \(\ell=41.07/10.00=4.11\) nm.

### The response without a field

Let \(W=E-E_g\) be the photon energy measured from the gap, and let \(z=W+i\Gamma\). A pair state of energy \(E'\) above the gap contributes \(1/(E'-z)\) to the resonant response, and the density of such states in three dimensions is proportional to \(\sqrt{E'}\). Leaving out constant factors and the slowly varying \(1/E^2\),

\[
S_0(z)=\int_0^\infty\frac{\sqrt{E'}}{E'-z}\,dE' .
\]

This integral diverges by a constant independent of \(z\), which cancels in every difference and derivative used below. Since \(\operatorname{Im}z>0\), we may write

\[
\frac1{E'-z}=i\int_0^\infty e^{i(z-E')\tau}\,d\tau ,
\]

where \(\tau\) is time divided by \(\hbar\). With the usual convergence factor, \(\int_0^\infty\sqrt{E'}\,e^{-iE'\tau}dE'=\tfrac{\sqrt\pi}{2}(i\tau)^{-3/2}\), so that

\[
S_0(z)=\frac{i\sqrt\pi}{2}\int_0^\infty (i\tau)^{-3/2}e^{iz\tau}\,d\tau .
\]

Differentiating once brings down \(i\tau\):

\[
S_0'(z)=\frac{i\sqrt\pi}{2}\int_0^\infty (i\tau)^{-1/2}e^{iz\tau}d\tau
=\frac{i\sqrt\pi}{2}\,\frac{\sqrt\pi}{\sqrt z}=\frac{i\pi}{2\sqrt z}.
\]

Therefore \(S_0=i\pi\sqrt z\) plus a constant. For \(\Gamma\to0\) and \(W>0\), its imaginary part is \(\pi\sqrt W\), the expected absorption edge.

### The phase added by the field

Light creates the pair at zero separation, and the response measures its amplitude to be at zero separation again after a time \(s=\hbar\tau\). Label each path by its wavevector \(\mathbf k\) at mid-time. At time \(t\) from the middle, the wavevector is \(\mathbf k+\hat{\mathbf x}ft/\hbar\). The accumulated phase is

\[
\frac{c}{\hbar}\int_{-s/2}^{s/2}\left|\mathbf k+\hat{\mathbf x}\frac{ft}{\hbar}\right|^2dt
=\frac{c}{\hbar}\left(k^2s+\frac{f^2}{\hbar^2}\frac{s^3}{12}\right)
=ck^2\tau+\frac{\theta^3\tau^3}{12}.
\]

The term linear in \(t\) vanishes by symmetry, and the last step uses \(s=\hbar\tau\) and \(cf^2=\theta^3\). The first term is the zero-field phase. The second is the same for all \(\mathbf k\), so it multiplies the whole integrand. Define a second energy

\[
\Omega=\frac{\theta}{4^{1/3}},\qquad \frac{\theta^3\tau^3}{12}=\frac{\Omega^3\tau^3}{3}.
\]

The field-induced change is then

\[
\Delta(z)=\frac{i\sqrt\pi}{2}\int_0^\infty(i\tau)^{-3/2}e^{iz\tau}
\left[e^{-i\Omega^3\tau^3/3}-1\right]d\tau. \tag{1}
\]

For a thick, uniform layer at the surface, the reflectance change \(\Delta R/R\) is a linear combination of the real and imaginary parts of this change, with coefficients that vary slowly near the gap. In a stack of thin layers, interference makes these coefficients depend more strongly on energy.

### Where the third derivative comes from

To first order, the bracket in (1) is \(-i\Omega^3\tau^3/3\). Three derivatives of \(e^{iz\tau}\) bring down \((i\tau)^3=-i\tau^3\), the same power with the same sign. Hence

\[
\Delta_3(z)=\frac{\Omega^3}{3}S_0'''(z)=\frac{\theta^3}{12}S_0'''(z).
\]

Since \((\sqrt z)'''=\tfrac12\left(-\tfrac12\right)\left(-\tfrac32\right)z^{-5/2}=\tfrac38z^{-5/2}\),

\[
\Delta_3(z)=\frac{i\pi\theta^3}{32}\,z^{-5/2}. \tag{2}
\]

In this regime the signal grows as \(F^2\), because \(\theta^3\propto F^2\), while its shape does not depend on the field. Its magnitude is largest at the edge, \(W=0\), where \(|z|=\Gamma\).

### When the first order is enough

For real \(y\ge0\),

\[
\left|e^{-iy}-1+iy\right|=\left|\int_0^y(y-u)e^{-iu}\,du\right|\le\frac{y^2}{2}.
\]

Put \(y=\Omega^3\tau^3/3\) and use \(|e^{iz\tau}|=e^{-\Gamma\tau}\). With \(I_p=\int_0^\infty\tau^pe^{-\Gamma\tau}d\tau\), the error at any photon energy satisfies

\[
|\Delta-\Delta_3|\le\frac{\sqrt\pi}{2}\,\frac{\Omega^6}{18}\,I_{9/2},
\qquad
|\Delta_3|_{W=0}=\frac{\sqrt\pi}{2}\,\frac{\Omega^3}{3}\,I_{3/2}.
\]

Integration by parts gives \(I_p=(p/\Gamma)I_{p-1}\), so \(I_{9/2}=\tfrac92\cdot\tfrac72\cdot\tfrac52\,I_{3/2}/\Gamma^3\). Dividing the two expressions,

\[
\frac{|\Delta-\Delta_3|}{|\Delta_3|_{W=0}}\le
\frac16\cdot\frac{315}{8}\left(\frac{\Omega}{\Gamma}\right)^3
=\frac{105}{16}\left(\frac{\Omega}{\Gamma}\right)^3. \tag{3}
\]

The bound thus grows as the cube of \(\Omega/\Gamma\), with a large coefficient. The customary rule \(\Omega\le\Gamma/3\) limits the error to 24.3 % of the edge amplitude.

For the present numbers,

\[
\Omega=\frac{41.07}{1.5874}\ \text{meV}=25.87\ \text{meV},\qquad \frac{\Omega}{\Gamma}=2.59.
\]

The rule requires at most 0.33. The right side of (3) is now 114, so the guarantee of accuracy is lost.

### Proof that the analysis fails

The bracket in (1) has magnitude at most \(y\) and also at most 2. The two limits meet at \(\tau_0=6^{1/3}/\Omega\), where \(\Omega^3\tau_0^3/3=2\). Dropping the damping factor, which can only lower the integral of magnitudes, gives

\[
|\Delta|\le\frac{\sqrt\pi}{2}\left[\int_0^{\tau_0}\frac{\Omega^3}{3}\tau^{3/2}d\tau+\int_{\tau_0}^{\infty}2\tau^{-3/2}d\tau\right].
\]

With \(\Omega^3/3=2/\tau_0^3\), the first integral is \((2/\tau_0^3)(2/5)\tau_0^{5/2}=0.8\,\tau_0^{-1/2}\), and the second is \(4\tau_0^{-1/2}\). Therefore

\[
|\Delta|\le\frac{\sqrt\pi}{2}\,\frac{4.8}{6^{1/6}}\sqrt\Omega
\approx3.16\sqrt{25.87}\approx16.1\ \text{meV}^{1/2}.
\]

At the edge, however, (2) predicts

\[
|\Delta_3|=\frac{\pi\theta^3}{32\,\Gamma^{5/2}}
=\frac{\pi\times69272}{32\times316.2}\approx21.5\ \text{meV}^{1/2}.
\]

This exceeds the ceiling on the true signal at any photon energy, so the predicted size is wrong. A free amplitude could absorb an error in size alone, so the shape is tested below as well. It fails too. **Third-derivative analysis is not valid for this field and broadening.**

The ceiling is generous. Numerical evaluation of the full change \(\Delta\) shows that the third-derivative amplitude at the edge is 9.54 times too large. Between 100 meV below and 250 meV above the gap, the largest discrepancy is 8.04 times the peak of the full signal.

A fit can hide part of this failure. Let the third-derivative shape have a free complex amplitude, edge energy and width, and fit it to the full complex change \(\Delta\) over the same range. The fitted width is 34.1 meV instead of 10 meV, and the edge is displaced by 22.8 meV. The residual still has 45.9 % of the norm of the signal. Holding the edge and width at their true values cannot lower this residual, so the change is not proportional to the third derivative, whatever the amplitude. At 2 kV/cm, the same fit returns a width of 10.01 meV and a shift of 0.26 meV, with a residual of 1.67 %.

A small modulation does not help when the static field is large. For switching between 90 and 100 kV/cm, the largest discrepancy is 7.99 times the peak of the full difference signal. The expansion must hold for each of the two fields, and a small difference between them does not ensure this. For a small modulation the leading relative error is even doubled, because the first neglected term grows as \(F^4\) and the one kept as \(F^2\).

### Comparison with a real layer

The given numbers are in the regime of a GaAs diode layer at room temperature. The material values used here are rough: gap 1420 meV, relative permittivity 13, and masses 0.067, 0.5 and 0.08 \(m_0\) for electron, heavy hole and light hole. Real layers break the assumption of one isotropic valence band. The two hole masses give \(\theta=40.1\) and 47.1 meV, about 2 % below and 15 % above the single-band value. The mass that enters \(\theta\) is the one along the field, and the hole masses depend on direction: the heavy-hole mass runs from roughly 0.35 \(m_0\) along [001] to 0.9 \(m_0\) along [111], which moves these values of \(\theta\) by up to about 1 meV. A width of 10 meV may be too small for a given layer at 300 K, but even \(\Gamma=k_BT=25.9\) meV would leave \(\Omega/\Gamma=1.00\), three times the customary limit. At 100 kV/cm that rule would need \(\Gamma\ge3\Omega=77.6\) meV.

The field is also not quite uniform. A residual doping of \(10^{15}\) cm⁻³ changes it by 1.39 kV/cm over 100 nm. Since \(\theta\propto F^{2/3}\), this shifts \(\theta\) by about 0.9 %. The field is a quarter of a rough breakdown field of 400 kV/cm, though the actual breakdown field depends on doping and layer thickness. None of these estimates brings the layer within the rule \(\Omega\le\Gamma/3\).

## Variation 1: the largest permitted field

*Keep \(\mu\) and \(\Gamma=10\) meV fixed. Up to what field does the third-derivative form serve?*

Because \(\Omega\propto F^{2/3}\), the field scales as \(\Omega^{3/2}\). The rule \(\Omega=\Gamma/3\) gives

\[
F=100\left(\frac{10/3}{25.87}\right)^{3/2}\text{kV/cm}=4.62\ \text{kV/cm}.
\]

The largest error actually found there, over the energy range used above, is 18.6 % of the third-derivative edge amplitude, below the bound of 24.3 %. If the bound itself is to be 10 %, (3) requires \(\Omega/\Gamma=(0.1\times16/105)^{1/3}=0.248\), which lowers the field to 2.97 kV/cm.

These limits belong to the model without Coulomb attraction. For the rough GaAs permittivity, a hydrogen-like exciton has a binding energy of 4.43 meV and a radius of 12.5 nm. Their ratio, 4.43 meV/12.5 nm, corresponds to a field of 3.54 kV/cm, which lowers the potential by the binding energy over one radius. The exciton is pulled apart around or below this field. The permitted fields lie on the same scale, so the attraction cannot be ignored there, and the limits hold only within the model. At 100 kV/cm the field far exceeds this scale, although the attraction can still alter amplitudes and phases.

## Variation 2: finding the field from the oscillations

*What can be extracted from the spectrum at 100 kV/cm instead?*

Well above the gap, the part of (1) containing the field has the phase \(W\tau-\theta^3\tau^3/12\). The integral is dominated by the time at which this phase is stationary:

\[
W-\frac{\theta^3\tau^2}{4}=0\quad\Rightarrow\quad\tau_s=\frac{2\sqrt W}{\theta^{3/2}}.
\]

There \(\theta^3\tau_s^2/12=W/3\), so the phase is

\[
\tau_s\left(W-\frac W3\right)=\frac43\left(\frac W\theta\right)^{3/2}.
\]

The signal therefore oscillates above the gap. These are the Franz-Keldysh oscillations, and broadening damps them by the factor \(e^{-\Gamma\tau_s}\). To leading order, successive extrema differ in phase by \(\pi\):

\[
\frac43\left(\frac{W_n}{\theta}\right)^{3/2}=n\pi-\varphi,
\qquad
W_n^{3/2}=\frac{3\pi}{4}\,\theta^{3/2}\,n+\text{constant}.
\]

The offset \(\varphi\) depends on how the real and imaginary parts mix in the reflectance. If that mixing varies slowly, it does not affect the slope.

Between 100 and 260 meV above the gap, the imaginary part of the full change \(\Delta\) has extrema at 116.8, 152.0, 183.9, 213.1 and 240.5 meV. Extrema closer to the gap are left out, because the leading-order phase is less accurate there. A straight-line fit of \(W_n^{3/2}\) against \(n\) has slope 617.4 meV\(^{3/2}\). Since \(\theta^{3/2}=\sqrt c\,f\),

\[
f=\frac{4}{3\pi}\,\frac{617.4}{\sqrt{692.7}}\ \text{meV/nm}=9.96\ \text{meV/nm},
\]

or \(F=99.6\) kV/cm, within 0.5 % of the field put in. The fit needs neither the signal amplitude nor the value of \(\Gamma\), but it does need \(\mu\) and the position of the gap. Damping shifts the extrema slightly, so the error grows with the width: for \(\Gamma=25.9\) meV the extracted field is about 1 % low.

In a real layer, other effects limit this accuracy. Under a cap of thickness \(d\) and refractive index \(n_r\), the light gains a round-trip phase \(2n_rdE/(\hbar c_0)\), where \(c_0\) is the speed of light. For \(d=100\) nm and \(n_r=3.6\), this phase grows by about 0.45 rad between the first and last extremum, where the total phase changes by \(4\pi\). The extracted field is then about 4 % too low.

The departure of the bands from parabolic form is a second effect. In a two-band model with pair energy \(E^2=E_g^2+2E_g\,ck^2\), setting \(E=E_g+W\) gives \(ck^2=W+W^2/(2E_g)\). At the last extremum, the correction is \(240.5/(2\times1420)=8.5\) % of \(W\). The phase depends on \(k\) rather than \(k^2\) and accumulates over all energies up to \(W\), so a field extracted with parabolic bands comes out about 3 % too low in this symmetric model, and somewhat lower for an electron paired with a heavy hole, and the two hole masses add a second oscillation with a different period. The remaining computed values are in the numerical output.

## Calculated quantities

```
reduced mass: 0.055 m0
field: 100 kV/cm
broadening Gamma: 10 meV
hbar^2/(2 mu): 692.7 meV nm^2
force eF: 10.00 meV/nm
theta cubed: 69272 meV^3
electro-optic energy theta: 41.07 meV
electro-optic length theta/eF: 4.11 nm
omega = theta/4^(1/3): 25.87 meV
theta/Gamma: 4.11
omega/Gamma: 2.59
error-bound coefficient: 6.5625
error bound at 100 kV/cm: 114 x edge amplitude
largest field, omega = Gamma/3: 4.62 kV/cm
error bound there: 24.3 %
actual worst error there: 18.6 %
field for 10 % error bound: 2.97 kV/cm
Gamma needed at 100 kV/cm, 3 omega: 77.6 meV
edge amplitude, third-derivative/full: 9.54
worst misfit/full peak, 0 to 100 kV/cm: 8.04
worst misfit/full peak, 90 to 100 kV/cm: 7.99
fit at 2 kV/cm, width: 10.01 meV
fit at 2 kV/cm, edge shift: 0.26 meV
fit at 2 kV/cm, residual norm: 1.67 %
fit at 100 kV/cm, width: 34.1 meV
fit at 100 kV/cm, edge shift: 22.8 meV
fit at 100 kV/cm, residual norm: 45.9 %
extrema above gap (meV): 116.8 152.0 183.9 213.1 240.5
slope of W^(3/2) per extremum: 617.4 meV^(3/2)
field from extrema: 99.6 kV/cm
Green-function test, largest error: 1.5e-04
time-integral test, largest error: 1.3e-13
rough GaAs gap: 1420 meV
rough relative permittivity: 13
rough masses e, hh, lh: 0.067, 0.5, 0.08 m0
exciton binding: 4.43 meV
exciton radius: 12.5 nm
exciton ionization field scale: 3.54 kV/cm
theta heavy hole: 40.1 meV
theta light hole: 47.1 meV
interband tunnelling exponent: 226
rough breakdown field: 400 kV/cm
field/breakdown field: 0.25
nonparabolicity at last extremum: 8.5 %
residual doping: 1e+15 cm^-3
field change over 100 nm: 1.39 kV/cm
temperature: 300 K
thermal energy kT: 25.9 meV
omega/kT, if Gamma rose to kT: 1.00
intrinsic band-edge occupation scale: 1.2e-12
```
